# The Kubo line shape and motional narrowing

**Student:** Suppose the neighbours in a liquid shift a molecule's vibrational frequency by a typical amount $\Delta$. Then the Raman line should have a width of order $\Delta$. How could it be narrower than the distribution of frequencies?

**Lecturer:** The spectrum is set by the phase that the vibration accumulates, and that phase depends on how long each shift lasts. We will derive the line from four premises, using angular frequencies throughout.

1. **Scattering.** The isotropic Raman spectrum is proportional to the Fourier transform of the autocorrelation function of the mean polarizability $\bar\alpha=\tfrac{1}{3}\operatorname{Tr}\boldsymbol\alpha$, with a prefactor taken as constant across the line. In the vibrational coordinate $q$, $\bar\alpha=\bar\alpha_0+\bar\alpha' q$ with constant coefficients. Vibrations of different molecules are uncorrelated.
2. **Two levels.** We keep the levels $|0\rangle$ and $|1\rangle$, with mean spacing $\hbar\omega_0\gg k_BT$, so the molecule starts in $|0\rangle$. With $\sigma=|0\rangle\langle1|$, the coordinate is $q=q_{01}(\sigma+\sigma^\dagger)$, where $q_{01}$ is real.
3. **Noise.** The transition frequency is $\omega_0+\delta\omega(t)$. Here $\delta\omega$ is a classical, stationary Gaussian process of zero mean, unaffected by the vibrational state, with
$$\langle\delta\omega(t)\,\delta\omega(0)\rangle=\Delta^2e^{-|t|/\tau}.$$
4. **Population decay.** Level 1 decays to level 0 by a Markov process of Lindblad form, at a constant rate $1/T_1$ that is independent of the noise.

**Student:** The molecules also tumble. Why is there no premise about rotation?

**Lecturer:** A trace is unchanged by rotation, so the orientation does not appear in $\bar\alpha$. The constant $\bar\alpha_0$ scatters without a frequency shift, and the cross terms between molecules vanish by premise 1. What remains for the Raman line is the single-molecule function $C(t)=\langle q(t)q(0)\rangle/q_{01}^2$.

## From the two levels to the spectrum

**Lecturer:** Fix one history of the noise and write $P=|1\rangle\langle1|$. The density matrix obeys

$$\dot\rho=-i[\omega_0+\delta\omega(t)]\,[P,\rho]+\frac1{T_1}\Big(\sigma\rho\sigma^\dagger-\tfrac{1}{2}P\rho-\tfrac{1}{2}\rho P\Big).$$

Taking matrix elements gives

$$\dot\rho_{11}=-\frac{\rho_{11}}{T_1},\qquad \dot\rho_{10}=-\Big[i\omega_0+i\,\delta\omega(t)+\frac1{2T_1}\Big]\rho_{10}.\tag{1}$$

**Student:** Why does the coherence decay at half the rate of the population?

**Lecturer:** Both $P\rho$ and $\rho P$ contribute to the element $\rho_{11}$. For $\rho_{10}$ the second contributes nothing, because $P|0\rangle=0$. The term $\sigma\rho\sigma^\dagger=\rho_{11}|0\rangle\langle0|$ enters neither equation.

For a fixed history the evolution is Markovian, so the quantum regression theorem applies: to get $\langle q(t)q(0)\rangle$, propagate the operator $q|0\rangle\langle0|=q_{01}|1\rangle\langle0|$ with the same equation and take its trace with $q$. Thus $C(t)$ is the solution $\rho_{10}(t)$ of (1) that starts from 1, averaged over histories. For $t\ge0$,

$$C(t)=e^{-i\omega_0t-t/2T_1}F(t),\qquad F(t)=\big\langle e^{-i\varphi(t)}\big\rangle,\qquad \varphi(t)=\int_0^t\delta\omega(t')\,dt'.$$

We call $F$ the relaxation function. Let $\omega$ be the Stokes shift and $x=\omega-\omega_0$ the detuning, and define the line shape as $\frac1{2\pi}\int_{-\infty}^\infty e^{i\omega t}C(t)\,dt$. Stationarity gives $C(-t)=C(t)^*$, so the line shape is

$$I(x)=\frac1\pi\operatorname{Re}\int_0^\infty e^{ixt-t/2T_1}F(t)\,dt.\tag{2}$$

It has unit area because $C(0)=1$.

## The relaxation function

**Student:** The average of an exponential involves every moment of $\varphi$, and you have given me a single correlation function. How is that enough?

**Lecturer:** This is where the Gaussian premise enters. The phase is a linear functional of a Gaussian process, so it is a Gaussian variable, with zero mean and some variance $V=\langle\varphi^2\rangle$. Completing the square in the exponent gives

$$F=\int_{-\infty}^\infty\frac{d\varphi}{\sqrt{2\pi V}}\,\exp\Big(-\frac{1}{2}\,\frac{\varphi^2}{V}-i\varphi\Big)=e^{-V/2}.$$

The variance follows from premise 3:

$$V=\Delta^2\int_0^t dt_1\int_0^t dt_2\,e^{-|t_1-t_2|/\tau}=2\Delta^2\int_0^t(t-s)\,e^{-s/\tau}\,ds.$$

The two orderings of $t_1$ and $t_2$ contribute equally. At a fixed separation $s$, the earlier time ranges over an interval of length $t-s$. Integration by parts turns the last integral into $\tau t-\tau^2(1-e^{-t/\tau})$. Writing $F=e^{-g}$ with $g=V/2$, we have Kubo's result:

$$\boxed{F(t)=\exp\Big\{-\Delta^2\tau^2\Big[e^{-t/\tau}-1+\frac t\tau\Big]\Big\}}\tag{3}$$

It holds for any value of the dimensionless parameter $\kappa=\Delta\tau$.

## Slow modulation

**Student:** Then where is my line of width $\Delta$?

**Lecturer:** At $\kappa\gg1$. Measure time by $u=\Delta\,t$. The integral for the variance gives

$$g=\int_0^u(u-v)\,e^{-v/\kappa}\,dv\;\longrightarrow\;\frac{u^2}2\qquad(\kappa\to\infty).$$

At fixed $u$, $g$ increases with $\kappa$. For $\kappa\ge1$, therefore, $F$ is bounded by its integrable form at $\kappa=1$, and dominated convergence lets us take the limit inside (2). If also $\Delta T_1\gg1$, the lifetime factor tends to 1, and

$$I(x)\to\frac1\pi\int_0^\infty\cos(xt)\,e^{-\Delta^2t^2/2}\,dt=\frac{e^{-x^2/2\Delta^2}}{\sqrt{2\pi}\,\Delta}.$$

This is the distribution of $\delta\omega$ itself. It falls to half its peak at $x^2=2\Delta^2\ln2$, so its full width at half maximum is

$$W_G=2\sqrt{2\ln2}\;\Delta.\tag{4}$$

Your expectation holds when the coherence is lost, in a time of order $1/\Delta$, before the frequency has changed.

## Fast modulation

**Student:** For $\kappa\ll1$ I suppose you keep the term linear in $t$ and drop the rest. But (3) starts quadratically at $t=0$ for any $\kappa$. Why may you ignore that?

**Lecturer:** We can bound the error. Define the pure dephasing time $T_2^*$ by $1/T_2^*=\Delta^2\tau$. Then (3) factorizes as

$$F(t)=e^{-t/T_2^*}\exp\big[\kappa^2(1-e^{-t/\tau})\big].\tag{5}$$

The second factor lies between 1 and $e^{\kappa^2}$ for all $t\ge0$. If we replace it by 1, the two decaying exponentials in (2) combine into $e^{-t/T_2}$, where

$$\boxed{\frac1{T_2}=\frac1{2T_1}+\frac1{T_2^*},\qquad\frac1{T_2^*}=\Delta^2\tau}\tag{6}$$

The integral is then $1/(1/T_2-ix)$, and its real part gives the Lorentzian

$$L(x)=\frac1\pi\,\frac{1/T_2}{x^2+1/T_2^2}.$$

The replacement changes the integrand by at most $(e^{\kappa^2}-1)e^{-t/T_2}$ in modulus. Integrating this and using $L(0)=T_2/\pi$, we find at every detuning

$$|I(x)-L(x)|\le\big(e^{\kappa^2}-1\big)L(0).\tag{7}$$

So for $\kappa\ll1$ the line is Lorentzian to within a fraction of about $\kappa^2$ of its peak height, whatever $T_1$ is. The Lorentzian falls to half its peak at $|x|=1/T_2$, so its full width is

$$W_L=\frac2{T_2}=\frac1{T_1}+2\Delta^2\tau.\tag{8}$$

The noise contributes $2\Delta^2\tau=2/T_2^*=2\kappa\Delta$.

**Student:** So at fixed $\Delta$, faster fluctuations give a sharper line. What makes the dephasing slower?

**Lecturer:** Look at the phase variance. A frozen shift gives $V=\Delta^2t^2$. For $t\gg\tau$, equation (3) gives instead $V\simeq2\kappa^2\,t/\tau$: the phase is a sum of about $t/\tau$ increments, each of order $\kappa$ and of random sign, and their variances add. Without population decay, the coherence then lasts for $T_2^*=1/(\Delta^2\tau)$, which exceeds $1/\Delta$ by the factor $1/\kappa$. This is motional narrowing.

## The whole line and its wings

**Student:** I still object. The frequency has variance $\Delta^2$ however fast it changes, yet a Lorentzian has no finite second moment. Aren't those in conflict?

**Lecturer:** The bound (7) is relative to the peak, so it allows the far wings to differ from $L$ by a large factor. To see them, expand $\exp(-\kappa^2e^{-t/\tau})$ in (5) as a power series. The sum of the absolute values of its terms is at most $e^{\kappa^2}$, so we may integrate (2) term by term:

$$I(x)=\frac{e^{\kappa^2}}\pi\sum_{n=0}^\infty\frac{(-\kappa^2)^n}{n!}\,\frac{\gamma_n}{x^2+\gamma_n^2},\qquad\gamma_n=\frac1{T_2}+\frac n\tau.\tag{9}$$

With $T_2$ defined by (6), this holds for any $\kappa$. Since $\sum_n n(-\kappa^2)^n/n!=-\kappa^2e^{-\kappa^2}$, it follows that

$$\lim_{|x|\to\infty}x^2I(x)=\frac1\pi\Big(\frac1{T_2}-\frac{\kappa^2}\tau\Big)=\frac1{2\pi T_1}.$$

The noise thus contributes no $1/x^2$ tail. Without population decay, $I$ is the Fourier transform of the even function $F(|t|)$, which is twice differentiable at the origin because $F'(0)=0$. Its second moment is

$$\int_{-\infty}^\infty x^2I(x)\,dx=-F''(0)=\Delta^2$$

for every $\tau$. The core narrows while the wings preserve the variance.

## A model of liquid nitrogen

**Student:** How large is the effect for an isotropic Raman line like that of liquid nitrogen?

**Lecturer:** Take a model liquid of diatomic molecules that obeys our four premises. All three parameters are assumed, so the results belong to the model: a root-mean-square shift $\Delta/2\pi c$ of 1.0 cm$^{-1}$, a correlation time $\tau$ of 0.15 ps and a lifetime $T_1$ of 1 s. Here $c$ is the speed of light, and division by $2\pi c$ converts an angular frequency to a wavenumber.

Then $\Delta$ is 1.88 × 10¹¹ s$^{-1}$ and $\kappa$ is 0.0283, so the modulation is fast. By (7), the line departs from a Lorentzian by at most 0.080 percent of its peak height. From (6), $T_2^*$ is 188 ps, and (8) gives the full width

$$\frac{W_L}{2\pi c}=\frac1{2\pi cT_1}+\frac1{\pi cT_2^*}.$$

The lifetime term is 5.3 × 10⁻¹² cm$^{-1}$, negligible beside the dephasing term, and the sum is 0.0565 cm$^{-1}$. Solving $I(x)=I(0)/2$ with the series (9) gives a full width of 0.0565 cm$^{-1}$, in agreement.

**Student:** And if the same shifts were frozen, as I first imagined?

**Lecturer:** Then (4) would give a Gaussian of full width 2.35 cm$^{-1}$. The distribution of instantaneous frequencies is the same in both cases, but its rapid modulation makes the model's line narrower by a factor of 41.7.